# Electron spin polarisation from circularly polarised light in GaAs: a program that tests the result

```python
"""Optical spin orientation at the gap of a zinc-blende crystal.

Result under test: light with polarisation (x + i y)/sqrt(2) excites the valence
states (J, mJ) = (3/2,-3/2), (3/2,-1/2), (1/2,-1/2) with rates 3:1:2.
The electron spin polarisation P = (up - down)/(up + down) is -1/2 from the
J = 3/2 states and 0 from all valence states at equal weight. For bulk
parabolic bands, with the k-dependent mixing of light-hole and split-off states
neglected, P = -(1 - w)/(2 + w), with w the joint density of the split-off band
divided by the mean joint density of the heavy-hole and light-hole bands.
The neglect is justified only while the photon energy exceeds the gap by much
less than the spin-orbit splitting, so values at higher photon energies show
the trend within this model and are not predictions for GaAs.
Rates are in units of |P0|^2, P0 = <S|p_x|X>. Angular momenta are in hbar.
"""
import numpy as np
import sympy as sp
from scipy.constants import hbar, m_e, e as charge, h, c as c_light

gap, delta = 1.5, 0.3            # eV, round model parameters
mass_common = 0.05               # reduced mass in electron masses

# --- Momentum matrix between model functions with only tetrahedral symmetry
xyz = sp.symbols("x y z")
x, y, z = xyz
s_poly = 1 + sp.Rational(3, 10) * x * y * z
p_polys = [x + y * z / 2, y + z * x / 2, z + x * y / 2]
nodes, weights = np.polynomial.hermite.hermgauss(8)
grid = np.meshgrid(nodes, nodes, nodes, indexing="ij")
wgrid = np.einsum("i,j,k->ijk", weights, weights, weights)
gradient = np.zeros((3, 3))
for i in range(3):
    for j in range(3):
        # derivative of polynomial times exp(-r^2/2), Gaussian factored out
        slope = sp.diff(p_polys[j], xyz[i]) - xyz[i] * p_polys[j]
        f = sp.lambdify(xyz, sp.expand(s_poly * slope), "numpy")
        gradient[i, j] = np.sum(wgrid * f(*grid))
assert abs(gradient[0, 0]) > 0.1
assert np.allclose(gradient, gradient[0, 0] * np.eye(3), atol=1e-10)

# --- Valence states in the basis (X, Y, Z) times (up, down)
levi = np.zeros((3, 3, 3))
for a, b, d in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, d], levi[a, d, b] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one2, one3 = np.eye(2), np.eye(3)
L = [np.kron(-1j * levi[i], one2) for i in range(3)]
S = [np.kron(one3, pauli[i] / 2) for i in range(3)]
J = [L[i] + S[i] for i in range(3)]
J2 = sum(m @ m for m in J)
H_so = (2 * delta / 3) * sum(L[i] @ S[i] for i in range(3))
levels = np.linalg.eigvalsh(H_so)
assert np.allclose(levels, [-2 * delta / 3] * 2 + [delta / 3] * 4)


def electron_matrix(states, helicity=1):
    """Spin density matrix of electrons excited from the given columns."""
    light = np.array([[1, 1j * helicity, 0]]) / np.sqrt(2)
    amplitude = np.kron(light, one2) @ states
    return amplitude @ amplitude.conj().T


def rate_and_spin(rho):
    return np.trace(rho).real, (rho[0, 0] - rho[1, 1]).real


def polarisation(rho):
    rate, spin = rate_and_spin(rho)
    return spin / rate


# A small term in Jz only serves to separate and label degenerate states
_, vectors = np.linalg.eigh(H_so + 1e-3 * J[2])
table = {}
mean_mj_sum = 0.0
for n in range(6):
    v = vectors[:, n:n + 1]
    j2 = (v.conj().T @ J2 @ v)[0, 0].real
    mj = (v.conj().T @ J[2] @ v)[0, 0].real
    key = (round(np.sqrt(4 * j2 + 1) - 1), round(2 * mj))   # (2J, 2mJ)
    rho = electron_matrix(v)
    table[key] = (rho[0, 0].real, rho[1, 1].real)
    if key[0] == 3:
        mean_mj_sum += mj * np.trace(rho).real
expected = {(3, -3): (0, 1), (3, -1): (1 / 3, 0), (1, -1): (2 / 3, 0),
            (3, 1): (0, 0), (3, 3): (0, 0), (1, 1): (0, 0)}
assert set(table) == set(expected)
for key in expected:
    assert np.allclose(table[key], expected[key], atol=1e-10)

upper = vectors[:, 2:]
P_gap = polarisation(electron_matrix(upper))
P_reverse = polarisation(electron_matrix(upper, -1))
P_all = polarisation(electron_matrix(vectors))
mean_mj = mean_mj_sum / np.trace(electron_matrix(upper)).real
assert abs(P_gap + 0.5) < 1e-10 and abs(P_reverse - 0.5) < 1e-10
assert abs(P_all) < 1e-10
assert np.allclose(electron_matrix(vectors), one2)
assert abs(P_gap / 2 - mean_mj - 1) < 1e-10


# --- Bands at small k: the conduction band pushes the longitudinal p state down
def band_matrices(direction):
    push = 1e-5 * delta * np.kron(np.outer(direction, direction), one2)
    _, u = np.linalg.eigh(H_so - push)
    return np.array([electron_matrix(u[:, 4:6]),     # heavy
                     electron_matrix(u[:, 2:4]),     # light
                     electron_matrix(u[:, 0:2])])    # split-off


angle_rows = []
for degrees in (0, 60, 90):
    t = np.radians(degrees)
    result = [rate_and_spin(r)
              for r in band_matrices(np.array([np.sin(t), 0, np.cos(t)]))]
    c2 = np.cos(t) ** 2
    formula = [((1 + c2) / 2, -c2), ((5 - 3 * c2) / 6, c2 - 2 / 3),
               (2 / 3, 2 / 3)]
    # tolerance covers the small mixing of J = 3/2 and J = 1/2
    assert np.allclose(result, formula, atol=1e-4)
    angle_rows.append((degrees, result))

average = np.zeros((3, 2, 2), complex)
cosines, cos_weights = np.polynomial.legendre.leggauss(8)
for ct, wt in zip(cosines, cos_weights):
    st = np.sqrt(1 - ct ** 2)
    for phi in 2 * np.pi * (np.arange(8) + 0.3) / 8:
        n = np.array([st * np.cos(phi), st * np.sin(phi), ct])
        average += wt / 16 * band_matrices(n)
for band in (0, 1):
    assert np.allclose(average[band], np.diag([1 / 6, 1 / 2]), atol=1e-4)
assert np.allclose(average[2], np.diag([2 / 3, 0]), atol=1e-4)

# --- Photon-energy dependence: direct sum over k against the closed formula
edges = np.array([gap, gap, gap + delta])


def polarisation_k_sum(photon, masses, width=0.002):
    total = np.zeros((2, 2), complex)
    for band in range(3):
        mu = masses[band] * m_e
        kmax = 1.5 * np.sqrt(2 * mu * (photon - gap) * charge) / hbar
        k = np.linspace(0, kmax, 20001)
        energy = edges[band] + hbar ** 2 * k ** 2 / (2 * mu * charge)
        line = np.exp(-((energy - photon) / width) ** 2 / 2)
        total += average[band] * np.sum(k ** 2 * line) * (k[1] - k[0])
    return polarisation(total)


def weight_ratio(photon, masses):
    g = np.array(masses) ** 1.5 * np.sqrt(np.maximum(photon - edges, 0))
    return 2 * g[2] / (g[0] + g[1])


photon_rows = []
for photon in (1.6, 1.9, 2.1):
    for masses in ([0.06, 0.04, 0.05], [mass_common] * 3):
        w = weight_ratio(photon, masses)
        P_formula = -(1 - w) / (2 + w)
        P_sum = polarisation_k_sum(photon, masses)
        # tolerance covers the finite line width in the k sum
        assert abs(P_sum - P_formula) < 1e-3
    photon_rows.append((photon, w, P_formula, P_sum))

# --- Output
print(f"Model gap: {gap:.1f} eV")
print(f"Model spin-orbit splitting: {delta:.1f} eV")
print(f"Common reduced mass: {mass_common:.2f} electron masses")
print(f"Wavelength at the gap: {h * c_light / (gap * charge) * 1e9:.0f} nm")
print(f"J=3/2 level shift: {levels[-1]:+.3f} eV")
print(f"J=1/2 level shift: {levels[0]:+.3f} eV")
print("Rates to spin up and spin down, units |P0|^2:")
for key in sorted(table, reverse=True):
    up, down = table[key]
    print(f" J={key[0]}/2 mJ={key[1]:+d}/2: up {abs(up):.4f}, "
          f"down {abs(down):.4f}")
ratio = sum(table[(3, -3)]) / sum(table[(3, -1)])
ratio_so = sum(table[(1, -1)]) / sum(table[(3, -1)])
print(f"Rate ratio mJ=-3/2 to mJ=-1/2 (J=3/2): {ratio:.3f}")
print(f"Rate ratio split-off to mJ=-1/2 (J=3/2): {ratio_so:.3f}")
print(f"P at the gap: {100 * P_gap:.1f} percent")
print(f"P at the gap, opposite helicity: {100 * P_reverse:.1f} percent")
print(f"P, all valence states equally weighted: {abs(100 * P_all):.1f} percent")
print(f"Mean electron spin at the gap: {P_gap / 2:.3f} hbar")
print(f"The same in SI: {P_gap / 2 * hbar:.3e} J s")
print(f"Mean valence mJ emptied at the gap: {mean_mj:.3f}")
print("k at an angle to the light: rate, up minus down (|P0|^2)")
for degrees, result in angle_rows:
    for name, (rate, spin) in zip(("heavy", "light", "split-off"), result):
        print(f" {degrees:2d} deg {name}: {rate:.3f}, {spin:+.3f}")
print("Average over directions of k: rate, up minus down, P")
for name, rho in zip(("heavy", "light", "split-off"), average):
    rate, spin = rate_and_spin(rho)
    print(f" {name}: {rate:.3f}, {spin:+.3f}, {100 * spin / rate:.1f} percent")
print("Photon energy, w, P by formula, P by k sum (common mass)")
for photon, w, pf, ps in photon_rows:
    print(f" {photon:.1f} eV: {w:.3f}, {100 * pf:.1f} percent, "
          f"{100 * ps:.1f} percent")
print("tests ok")
```

Output:

```
Model gap: 1.5 eV
Model spin-orbit splitting: 0.3 eV
Common reduced mass: 0.05 electron masses
Wavelength at the gap: 827 nm
J=3/2 level shift: +0.100 eV
J=1/2 level shift: -0.200 eV
Rates to spin up and spin down, units |P0|^2:
 J=3/2 mJ=+3/2: up 0.0000, down 0.0000
 J=3/2 mJ=+1/2: up 0.0000, down 0.0000
 J=3/2 mJ=-1/2: up 0.3333, down 0.0000
 J=3/2 mJ=-3/2: up 0.0000, down 1.0000
 J=1/2 mJ=+1/2: up 0.0000, down 0.0000
 J=1/2 mJ=-1/2: up 0.6667, down 0.0000
Rate ratio mJ=-3/2 to mJ=-1/2 (J=3/2): 3.000
Rate ratio split-off to mJ=-1/2 (J=3/2): 2.000
P at the gap: -50.0 percent
P at the gap, opposite helicity: 50.0 percent
P, all valence states equally weighted: 0.0 percent
Mean electron spin at the gap: -0.250 hbar
The same in SI: -2.636e-35 J s
Mean valence mJ emptied at the gap: -1.250
k at an angle to the light: rate, up minus down (|P0|^2)
  0 deg heavy: 1.000, -1.000
  0 deg light: 0.333, +0.333
  0 deg split-off: 0.667, +0.667
 60 deg heavy: 0.625, -0.250
 60 deg light: 0.708, -0.417
 60 deg split-off: 0.667, +0.667
 90 deg heavy: 0.500, +0.000
 90 deg light: 0.833, -0.667
 90 deg split-off: 0.667, +0.667
Average over directions of k: rate, up minus down, P
 heavy: 0.667, -0.333, -50.0 percent
 light: 0.667, -0.333, -50.0 percent
 split-off: 0.667, +0.667, 100.0 percent
Photon energy, w, P by formula, P by k sum (common mass)
 1.6 eV: 0.000, -50.0 percent, -50.0 percent
 1.9 eV: 0.500, -20.0 percent, -20.0 percent
 2.1 eV: 0.707, -10.8 percent, -10.8 percent
tests ok
```
